# Why HfO2 can scatter channel electrons more than SiO2: a numerical check

```python
# Result under test: remote-phonon momentum-loss rate of 2D electrons at an oxide,
#   1/tau = R * sum_j C_j H(E_j/kT),  R = e^2 q_T / (2 sqrt(pi) eps0 hbar),
#   H(x) = [y K1(y)] [y/sinh(y)], y = x/2,  q_T = sqrt(2 m kT)/hbar.
# E_j: interface phonon energy (meV); C_j: its dimensionless dielectric coupling.
# An oxide has permittivity inf + sum f*to^2/(to^2 - E^2), with to in meV.
# Depth of the electrons enters through (1+q/b)^-3 (density ~ z^2 exp(-b z)).
# Lengths are in nm, wave numbers in 1/nm, rates in 1/s unless labelled otherwise.
import numpy as np
from scipy import constants as sc
from scipy import special
from scipy.linalg import solve_banded
from scipy.optimize import brentq

TEMP = 300.0
MASS, MASS_Z, VALLEYS = 0.19, 0.916, 2
EPS_SI = 11.7
FIELD = 0.5                      # surface field, MV/cm
DENSITY = 2e11                   # electrons per cm^2
HFO2 = dict(inf=5.0, f=np.array([15.5, 1.5]), to=np.array([12.0, 48.0]))
SIO2 = dict(inf=2.5, f=np.array([0.85, 0.55]), to=np.array([56.0, 138.0]))
OXIDES = {"HfO2": HFO2, "SiO2": SIO2}

KT = sc.k * TEMP / sc.e * 1e3    # meV
Q_T = np.sqrt(2 * MASS * sc.m_e * sc.k * TEMP) / sc.hbar * 1e-9
R = sc.e**2 * Q_T * 1e9 / (2 * np.sqrt(np.pi) * sc.epsilon_0 * sc.hbar)


def interface_modes(ox, eps_s=EPS_SI):
    """Diagonalize the ionic motion coupled by the interface field."""
    s = np.sqrt(ox["f"]) * ox["to"]
    a = eps_s + ox["inf"]
    w2, v = np.linalg.eigh(np.diag(ox["to"]**2) + np.outer(s, s) / a)
    return np.sqrt(w2), (s @ v)**2 / (w2 * a**2)


def thermal_factor(x):
    y = np.asarray(x) / 2
    return y * special.k1(y) * y / np.sinh(y)


def occupation(x):
    return 1 / np.expm1(x)


def eps_real(ox, energy):
    return ox["inf"] + np.sum(ox["f"] * ox["to"]**2 / (ox["to"]**2 - energy**2))


def eps_imag(ox, nu):
    return ox["inf"] + np.sum(ox["f"] * ox["to"]**2 / (ox["to"]**2 + nu**2))


def fraction(ox):
    """Permittivity as a ratio of polynomials in (energy/50 meV)^2."""
    w = [float(v) for v in (ox["to"] / 50)**2]
    f = [float(v) for v in ox["f"]]
    p = [np.poly1d([-1.0, wi]) for wi in w]
    den = p[0] * p[1]
    num = den * ox["inf"] + p[1] * (f[0]*w[0]) + p[0] * (f[1]*w[1])
    return num, den


NH, DH = fraction(HFO2)
NI, DI = fraction(SIO2)


def interlayer_modes(q, d, t):
    """Modes of Si / SiO2 (d) / HfO2 (t) / ideal metal."""
    # Polynomials stand first and factors are plain floats: a NumPy scalar on the
    # left would turn a poly1d into an array and spoil the next product.
    th, c = float(np.tanh(q * d)), float(1 / np.tanh(q * t))
    num = NI * (NH * DI * c + NI * DH * th)
    den = DI * (NI * DH + NH * DI * (th * c))
    full = den * EPS_SI + num
    assert full.order == 6
    roots = full.r
    assert np.max(np.abs(roots.imag)) < 1e-5 and np.min(roots.real) > 0
    r = roots.real
    return 50 * np.sqrt(r), den(r) / (full.deriv()(r) * r)


def gated_modes(ox, q, t):
    c = 1 / np.tanh(q * t)
    energy, coupling = interface_modes(ox, EPS_SI / c)
    return energy, coupling / c


def response(u, x):
    """Static-normalized density response of a Maxwellian 2D gas, q = u q_T."""
    def z_function(s):
        return 1j * np.sqrt(np.pi) * special.wofz(s)
    return (z_function((x - u*u) / (2*u)) - z_function((x + u*u) / (2*u))) / (2*u)


def self_form(p):
    return (1 + 9*p/8 + 3*p*p/8) / (1 + p)**3


def rate_q(mode_function, b, density=0.0, eps_fast=1.0):
    """Momentum-loss rate as a sum over wave number; optional dynamic screening."""
    du, total = 0.02, 0.0
    for u in (np.arange(400) + 0.5) * du:
        q = u * Q_T
        energy, coupling = mode_function(q)
        x = energy / KT
        form2 = (1 + q / b)**-6
        term = 0.5*u*coupling*x*occupation(x)*np.exp(-(x - u*u)**2/(4*u*u))*form2
        if density > 0:
            image = (EPS_SI - eps_fast) / (EPS_SI + eps_fast)
            v = sc.e**2 * density*1e4 / (2*sc.epsilon_0*EPS_SI*sc.k*TEMP*q*1e9)
            v *= self_form(q / b) + image * form2
            term = term / np.abs(1 + v * response(u, x))**2
        total += np.sum(term) * du
    return R * total


def rate_energy_angle(ox, b, eta=None):
    """Same rate from initial energy and scattering angle; eta adds Pauli blocking."""
    s = ((np.arange(400) + 0.5) * 0.015)[:, None]
    theta = ((np.arange(200) + 0.5) * np.pi / 200)[None, :]
    total = 0.0
    for energy, coupling in zip(*interface_modes(ox)):
        x = energy / KT
        s2 = np.sqrt(s*s + x)
        q = np.sqrt(s*s + s2*s2 - 2*s*s2*np.cos(theta))
        if eta is None:
            f, empty = np.exp(-s*s), 1.0
        else:
            f = special.expit(eta - s*s)
            empty = special.expit(s2*s2 - eta)
        angle = np.sum(q * (1 + q*Q_T/b)**-6, axis=1, keepdims=True) * 2*np.pi/200
        mean = np.sum(s * f * empty * angle) / np.sum(s * f)
        total += coupling * x * occupation(x) * mean / (4 * np.sqrt(np.pi))
    return R * total


def boltzmann(ox, b):
    """Collision matrix on a 1 meV ladder: drifted-Maxwellian rate and true rate."""
    size = 500
    energy = np.arange(size) + 0.5
    k = Q_T * np.sqrt(energy / KT)
    cosine = np.cos((np.arange(240) + 0.5) * np.pi / 240)[None, :]
    matrix = np.zeros((size, size))
    for e_mode, coupling in zip(*interface_modes(ox)):
        jump = int(round(e_mode))
        x = jump / KT
        n = occupation(x)
        lo = np.arange(size - jump)
        hi = lo + jump
        q = np.sqrt(k[lo, None]**2 + k[hi, None]**2
                    - 2*k[lo, None]*k[hi, None]*cosine)
        g = (1 + q/b)**-6 / q * 2*np.pi/240
        out, back = g.sum(axis=1), (g * cosine).sum(axis=1)
        scale = R * x * coupling * Q_T / (4 * np.sqrt(np.pi))
        matrix[lo, lo] += scale * n * out
        matrix[lo, hi] -= scale * n * back * k[hi] / k[lo]
        matrix[hi, hi] += scale * (n + 1) * out
        matrix[hi, lo] -= scale * (n + 1) * back * k[lo] / k[hi]
    weight = energy * np.exp(-energy / KT)
    weight /= weight.sum()
    drifted = weight @ matrix @ np.ones(size)
    true = 1 / (weight @ np.linalg.solve(matrix, np.ones(size)))
    return drifted, true


def poisson_potential(layers, q, z_charge):
    """Finite-volume potential at a unit sheet-harmonic charge in Si (eps0 = 1)."""
    h = 0.02
    cells = [np.full(int(round(t / h)), eps) for eps, t in layers]
    n_ox = sum(len(c) for c in cells)
    eps = np.concatenate(cells + [np.full(int(round(30 / h)), EPS_SI)])
    left, right = eps[:-1], eps[1:]
    band = np.zeros((3, len(left)))
    band[1] = (left + right) / h + q*q*h*(left + right) / 2
    band[0, 1:] = -right[:-1] / h
    band[2, :-1] = -left[1:] / h
    source = np.zeros(len(left))
    site = n_ox + int(round(z_charge / h)) - 1
    source[site] = 1.0
    return solve_banded((1, 1), band, source)[site]


def mobility(rate):
    return sc.e / (MASS * sc.m_e * rate) * 1e4


# ---- dielectric couplings against roots, slopes and sum rules
for ox in OXIDES.values():
    energies, couplings = interface_modes(ox)
    edges = [ox["to"][0], ox["to"][1], 10 * ox["to"][1]]
    for j in range(2):
        root = brentq(lambda w: EPS_SI + eps_real(ox, w),
                      edges[j] * (1 + 1e-7), edges[j + 1] * (1 - 1e-7))
        step = 1e-4 * root
        slope = (eps_real(ox, root + step) - eps_real(ox, root - step)) / (2 * step)
        assert abs(root / energies[j] - 1) < 1e-8
        assert abs(2 / (root * slope) / couplings[j] - 1) < 1e-3
    static = 1/(EPS_SI + ox["inf"]) - 1/(EPS_SI + eps_real(ox, 0.0))
    assert abs(couplings.sum() / static - 1) < 1e-10
    weight_sum = np.sum(ox["f"] * ox["to"]**2) / (EPS_SI + ox["inf"])**2
    assert abs(np.sum(couplings * energies**2) / weight_sum - 1) < 1e-10

# ---- phonon-mediated interaction against a direct Poisson solution
Q_TEST, Z_TEST = 0.5, 2.0
for nu in (0.0, 30.0):
    cases = []
    for ox in OXIDES.values():
        cases.append(([(eps_imag(ox, nu), 25.0)], [(ox["inf"], 25.0)],
                      interface_modes(ox)))
        cases.append(([(eps_imag(ox, nu), 3.0)], [(ox["inf"], 3.0)],
                      gated_modes(ox, Q_TEST, 3.0)))
    cases.append(([(eps_imag(HFO2, nu), 3.0), (eps_imag(SIO2, nu), 0.8)],
                  [(HFO2["inf"], 3.0), (SIO2["inf"], 0.8)],
                  interlayer_modes(Q_TEST, 0.8, 3.0)))
    for slow, fast, (energies, couplings) in cases:
        direct = (poisson_potential(slow, Q_TEST, Z_TEST)
                  - poisson_potential(fast, Q_TEST, Z_TEST))
        # two virtual orders: -2 |M|^2 E/(E^2+nu^2), |M|^2 = E C exp(-2qz)/(2q)
        m2 = energies * couplings * np.exp(-2*Q_TEST*Z_TEST) / (2*Q_TEST)
        exchanged = -np.sum(2 * m2 * energies / (energies**2 + nu**2))
        assert abs(direct / exchanged - 1) < 2e-3

# ---- electron depth: trial state against the Airy ground state
force = FIELD * 1e8 * sc.e
b_shape = (12 * MASS_Z*sc.m_e * force / sc.hbar**2)**(1/3) * 1e-9
airy_length = (sc.hbar**2 / (2*MASS_Z*sc.m_e*force))**(1/3) * 1e9
zeros = -special.ai_zeros(3)[0]
z = (np.arange(6000) + 0.5) * 0.0025
airy_density = special.airy(z / airy_length - zeros[0])[0]**2
airy_density /= airy_density.sum()
airy_form = np.sum(airy_density * np.exp(-Q_T * z))
trial_form = (1 + Q_T / b_shape)**-3
assert abs(trial_form / airy_form - 1) < 0.05   # variational state, not exact

# ---- ingredients of the screening estimate from their definitions
zz = (np.arange(1200) + 0.5) * 0.02
rho = zz**2 * np.exp(-zz)
rho /= rho.sum()
direct_form = rho @ np.exp(-0.3*np.abs(zz[:, None] - zz[None, :])) @ rho
assert abs(direct_form / self_form(0.3) - 1) < 1e-3
p = np.linspace(-12, 12, 24001)
u_test, x_test = 0.9, 0.5 + 0.7j
integrand = -(np.exp(-p*p) - np.exp(-(p + u_test)**2)) / np.sqrt(np.pi)
integrand = integrand / (x_test - u_test**2 - 2*u_test*p)
assert abs(np.sum(integrand)*(p[1] - p[0]) - response(u_test, x_test)) < 1e-6

# ---- scattering rates by independent roads
closed, deep, true_rate = {}, {}, {}
for name, ox in OXIDES.items():
    energies, couplings = interface_modes(ox)
    closed[name] = R * np.sum(couplings * thermal_factor(energies / KT))
    assert abs(rate_energy_angle(ox, np.inf) / closed[name] - 1) < 2e-3
    deep[name] = rate_q(lambda q: interface_modes(ox), b_shape)
    assert abs(rate_energy_angle(ox, b_shape) / deep[name] - 1) < 2e-3
    drifted, true_rate[name] = boltzmann(ox, b_shape)
    rounded = rate_q(lambda q: (np.round(energies), couplings), b_shape)
    assert abs(drifted / rounded - 1) < 0.01    # finite 1 meV energy ladder
    assert true_rate[name] <= drifted * (1 + 1e-9)
x_grid = np.linspace(0.001, 12, 2000)
assert np.all(np.diff(thermal_factor(x_grid)) < 0)
assert abs(thermal_factor(1e-3) - 1) < 1e-5

# ---- separation of the causes
total_c = {n: interface_modes(o)[1].sum() for n, o in OXIDES.items()}
mean_h = {n: closed[n] / (R * total_c[n]) for n in OXIDES}
spectral = {n: np.sum(o["f"] * o["to"]**2) for n, o in OXIDES.items()}
assert spectral["HfO2"] < spectral["SiO2"]
assert total_c["HfO2"] > total_c["SiO2"] and mean_h["HfO2"] > mean_h["SiO2"]
assert deep["HfO2"] > deep["SiO2"]
hard_to = SIO2["to"][0]
hardened = dict(inf=HFO2["inf"], to=np.array([hard_to, HFO2["to"][1]]),
                f=HFO2["f"] * np.array([(HFO2["to"][0] / hard_to)**2, 1.0]))
hard_e, hard_c = interface_modes(hardened)
hard_h = np.sum(hard_c * thermal_factor(hard_e / KT)) / hard_c.sum()
assert hard_c.sum() < total_c["HfO2"] and hard_h < mean_h["HfO2"]


def bare_ratio(temp, soft=HFO2["to"][0]):
    kt = sc.k * temp / sc.e * 1e3
    changed = dict(HFO2, to=np.array([soft, HFO2["to"][1]]))
    sums = []
    for ox in (changed, SIO2):
        energy, coupling = interface_modes(ox)
        sums.append(np.sum(coupling * thermal_factor(energy / kt)))
    return sums[0] / sums[1]


# ---- printed example
print(f"Temperature {TEMP:.0f} K; kT {KT:.2f} meV; Si permittivity {EPS_SI}")
print(f"In-plane mass {MASS} m0; normal mass {MASS_Z} m0; valleys {VALLEYS}")
print(f"Surface field {FIELD} MV/cm; density {DENSITY:.1e} cm^-2")
print(f"Thermal wave number q_T {Q_T:.4f} 1/nm; rate scale R {R*1e-12:.1f} 1/ps")
print(f"Shape b {b_shape:.3f} 1/nm; mean depth {3/b_shape:.3f} nm")
print(f"Depth factor at q_T: trial {trial_form:.4f}, Airy {airy_form:.4f}")
for name, ox in OXIDES.items():
    energies, couplings = interface_modes(ox)
    print(f"{name}: eps_inf {ox['inf']}, f {ox['f'].tolist()}, "
          f"TO {ox['to'].tolist()} meV, eps(0) {eps_real(ox, 0.0):.2f}")
    for j in range(2):
        x = energies[j] / KT
        print(f"{name} mode {j+1}: E {energies[j]:.2f} meV, n {occupation(x):.4f}, "
              f"E*n/kT {x*occupation(x):.4f}, C {couplings[j]:.6f}, "
              f"H {thermal_factor(x):.4f}")
    print(f"{name}: sum C {total_c[name]:.6f}, mean H {mean_h[name]:.4f}, "
          f"sum f*TO^2 {spectral[name]:.0f} meV^2")
    print(f"{name} at interface: rate {closed[name]*1e-12:.3f} 1/ps, "
          f"mobility {mobility(closed[name]):.1f} cm2/Vs")
    print(f"{name} with depth: rate {deep[name]*1e-12:.3f} 1/ps, "
          f"mobility {mobility(deep[name]):.1f} cm2/Vs")
    print(f"{name} true Boltzmann, with depth: "
          f"mobility {mobility(true_rate[name]):.1f} cm2/Vs")
n_first = {n: occupation(interface_modes(o)[0][0] / KT) for n, o in OXIDES.items()}
print(f"HfO2/SiO2 static strength sum f: {HFO2['f'].sum()/SIO2['f'].sum():.2f}")
print(f"HfO2/SiO2 first-mode occupation: {n_first['HfO2']/n_first['SiO2']:.2f}")
print(f"HfO2/SiO2 dielectric factor sum C: {total_c['HfO2']/total_c['SiO2']:.3f}")
print(f"HfO2/SiO2 thermal factor mean H: {mean_h['HfO2']/mean_h['SiO2']:.3f}")
print(f"HfO2/SiO2 rate at interface: {closed['HfO2']/closed['SiO2']:.2f}")
print(f"HfO2/SiO2 rate with depth: {deep['HfO2']/deep['SiO2']:.2f}")
print(f"HfO2/SiO2 true Boltzmann rate: {true_rate['HfO2']/true_rate['SiO2']:.2f}")
print(f"HfO2 soft TO moved to {hard_to:.0f} meV at fixed f*TO^2: "
      f"f {hardened['f'][0]:.3f}, sum C {hard_c.sum():.6f}, mean H {hard_h:.4f}")
print(f"That change multiplies the HfO2 interface rate by "
      f"{R*hard_c.sum()*hard_h/closed['HfO2']:.4f}")
for temp in (100.0, 400.0):
    print(f"Interface rate ratio at {temp:.0f} K: {bare_ratio(temp):.2f}")
for soft in (10.0, 15.0):
    print(f"Interface rate ratio, soft TO {soft:.0f} meV at fixed f: "
          f"{bare_ratio(TEMP, soft):.2f}")
capacity = VALLEYS*MASS*sc.m_e*sc.k*TEMP / (np.pi*sc.hbar**2) * 1e-4
for density in (DENSITY, 1e12):
    eta = np.log(np.expm1(density / capacity))
    screened, blocked = {}, {}
    for name, ox in OXIDES.items():
        screened[name] = rate_q(lambda q: interface_modes(ox), b_shape,
                                density, ox["inf"])
        blocked[name] = rate_energy_angle(ox, b_shape, eta)
    print(f"Density {density:.1e} cm^-2, screened/bare rate: "
          f"HfO2 {screened['HfO2']/deep['HfO2']:.3f}, "
          f"SiO2 {screened['SiO2']/deep['SiO2']:.3f}; "
          f"screened ratio {screened['HfO2']/screened['SiO2']:.2f}")
    print(f"Density {density:.1e} cm^-2, Pauli-blocked/bare rate: "
          f"HfO2 {blocked['HfO2']/deep['HfO2']:.3f}, "
          f"SiO2 {blocked['SiO2']/deep['SiO2']:.3f}")
level_scale = force * airy_length * 1e-9 / sc.e * 1e3
level_primed = level_scale * (MASS_Z / MASS)**(1/3)
unprimed = VALLEYS * MASS * np.exp(-(zeros - zeros[0])*level_scale/KT)
primed = 4*np.sqrt(MASS*MASS_Z) * np.exp(
    -(zeros*level_primed - zeros[0]*level_scale)/KT)
share = unprimed[0] / (unprimed.sum() + primed.sum())
print(f"Share of electrons in lowest subband (triangular well): {share:.3f}")
gated = {n: rate_q(lambda q: gated_modes(o, q, 3.0), b_shape)
         for n, o in OXIDES.items()}
layered = rate_q(lambda q: interlayer_modes(q, 0.8, 3.0), b_shape)
print(f"3 nm oxide and ideal metal gate, mobility: HfO2 {mobility(gated['HfO2']):.1f}, "
      f"SiO2 {mobility(gated['SiO2']):.1f} cm2/Vs; "
      f"rate ratio {gated['HfO2']/gated['SiO2']:.2f}")
print(f"0.8 nm SiO2 + 3 nm HfO2 + metal: mobility {mobility(layered):.1f} cm2/Vs; "
      f"rate/gated SiO2 rate {layered/gated['SiO2']:.2f}")
print(f"Oxide field: HfO2 {EPS_SI*FIELD/eps_real(HFO2, 0.0):.3f}, "
      f"SiO2 {EPS_SI*FIELD/eps_real(SIO2, 0.0):.3f} MV/cm")
print("finished without a failed check")
```

Output:

```
Temperature 300 K; kT 25.85 meV; Si permittivity 11.7
In-plane mass 0.19 m0; normal mass 0.916 m0; valleys 2
Surface field 0.5 MV/cm; density 2.0e+11 cm^-2
Thermal wave number q_T 0.3591 1/nm; rate scale R 2784.5 1/ps
Shape b 1.932 1/nm; mean depth 1.553 nm
Depth factor at q_T: trial 0.5997, Airy 0.6065
HfO2: eps_inf 5.0, f [15.5, 1.5], TO [12.0, 48.0] meV, eps(0) 22.00
HfO2 mode 1: E 16.29 meV, n 1.1392, E*n/kT 0.7178, C 0.024724, H 0.8957
HfO2 mode 2: E 50.23 meV, n 0.1672, E*n/kT 0.3249, C 0.005483, H 0.5271
HfO2: sum C 0.030207, mean H 0.8288, sum f*TO^2 5688 meV^2
HfO2 at interface: rate 69.708 1/ps, mobility 132.8 cm2/Vs
HfO2 with depth: rate 14.982 1/ps, mobility 617.9 cm2/Vs
HfO2 true Boltzmann, with depth: mobility 764.5 cm2/Vs
SiO2: eps_inf 2.5, f [0.85, 0.55], TO [56.0, 138.0] meV, eps(0) 3.90
SiO2 mode 1: E 57.58 meV, n 0.1209, E*n/kT 0.2692, C 0.003636, H 0.4552
SiO2 mode 2: E 140.68 meV, n 0.0044, E*n/kT 0.0237, C 0.002684, H 0.0551
SiO2: sum C 0.006320, mean H 0.2853, sum f*TO^2 13140 meV^2
SiO2 at interface: rate 5.021 1/ps, mobility 1843.8 cm2/Vs
SiO2 with depth: rate 0.766 1/ps, mobility 12080.1 cm2/Vs
SiO2 true Boltzmann, with depth: mobility 37828.1 cm2/Vs
HfO2/SiO2 static strength sum f: 12.14
HfO2/SiO2 first-mode occupation: 9.43
HfO2/SiO2 dielectric factor sum C: 4.780
HfO2/SiO2 thermal factor mean H: 2.905
HfO2/SiO2 rate at interface: 13.88
HfO2/SiO2 rate with depth: 19.55
HfO2/SiO2 true Boltzmann rate: 49.48
HfO2 soft TO moved to 56 meV at fixed f*TO^2: f 0.712, sum C 0.007003, mean H 0.4919
That change multiplies the HfO2 interface rate by 0.1376
Interface rate ratio at 100 K: 176.37
Interface rate ratio at 400 K: 10.36
Interface rate ratio, soft TO 10 meV at fixed f: 14.27
Interface rate ratio, soft TO 15 meV at fixed f: 13.25
Density 2.0e+11 cm^-2, screened/bare rate: HfO2 0.871, SiO2 0.978; screened ratio 17.42
Density 2.0e+11 cm^-2, Pauli-blocked/bare rate: HfO2 0.986, SiO2 0.996
Density 1.0e+12 cm^-2, screened/bare rate: HfO2 0.553, SiO2 0.875; screened ratio 12.35
Density 1.0e+12 cm^-2, Pauli-blocked/bare rate: HfO2 0.930, SiO2 0.979
Share of electrons in lowest subband (triangular well): 0.781
3 nm oxide and ideal metal gate, mobility: HfO2 649.2, SiO2 11616.7 cm2/Vs; rate ratio 17.89
0.8 nm SiO2 + 3 nm HfO2 + metal: mobility 1716.2 cm2/Vs; rate/gated SiO2 rate 6.77
Oxide field: HfO2 0.266, SiO2 1.500 MV/cm
finished without a failed check
```
